# Avrami Plots with an Ignored Incubation Time in a Phase-Change Film: test program

```python
"""
Result under test: if a film crystallizes as X = 1 - exp(-(k (t - tau))^3)
for t > tau, then the plot of ln(-ln(1 - X)) against ln t has the local slope
3 t / (t - tau), which is 4.5 at t = 3 tau.

t    time since the start of the anneal (s)
tau  incubation time (s), before which no nucleus forms
X    crystallized fraction of the film
k    rate constant (1/s), k^3 = pi I v^2 / 3
I    nucleation rate per film area (1/(nm^2 s)), v  radial growth speed (nm/s)
Lengths are in nm, times in s, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad

tau = 100.0
speed = 0.5
nucleation_rate = 5e-7
thickness = 20.0
anneal_temperature = 430.0
use_temperature = 358.0
activation_energy = 2.5
start_radius = 1.0
cell_width = 40.0
boltzmann_ev = constants.k / constants.e

k = (np.pi * nucleation_rate * speed**2 / 3) ** (1 / 3)
t_mark = 3 * tau


def fraction(t):
    return -np.expm1(-(k * (t - tau)) ** 3)


def double_log(x_fraction):
    return np.log(-np.log1p(-x_fraction))


def measured_slope(fraction_function, t, origin=0.0, h=1e-3):
    """Central difference of the double logarithm against ln(t - origin)."""
    late, early = t * (1 + h), t * (1 - h)
    rise = double_log(fraction_function(late)) - double_log(fraction_function(early))
    return rise / np.log((late - origin) / (early - origin))


# --- Slope formula against numerical differentiation of the plotted curve
for ratio in (1.5, 2.0, 3.0, 4.0):
    t = ratio * tau
    assert abs(measured_slope(fraction, t) - 3 * t / (t - tau)) < 1e-3
slope_mark = measured_slope(fraction, t_mark)
assert abs(slope_mark - 4.5) < 1e-4
slope_shifted = measured_slope(fraction, t_mark, origin=tau)
assert abs(slope_shifted - 3) < 1e-6
trial_tau = 0.9 * tau
slope_trial = measured_slope(fraction, t_mark, origin=trial_tau)
assert abs(slope_trial - 3 * (t_mark - trial_tau) / (t_mark - tau)) < 1e-4

# --- Random nuclei and growing discs in periodic boxes, without the Avrami law
rng = np.random.default_rng(7)
box, boxes, probes = 1000.0, 4000, 40
t_end = 3.3 * tau
mean_nuclei = nucleation_rate * box**2 * (t_end - tau)
arrival = np.full((boxes, probes), np.inf)
for b in range(boxes):
    number = rng.poisson(mean_nuclei)
    if number == 0:
        continue
    birth = rng.uniform(tau, t_end, number)
    nuclei = rng.uniform(0, box, (number, 2))
    points = rng.uniform(0, box, (probes, 2))
    gap = np.abs(points[:, None, :] - nuclei[None, :, :])
    gap = np.minimum(gap, box - gap)
    distance = np.sqrt((gap**2).sum(axis=2))
    arrival[b] = (birth + distance / speed).min(axis=1)


def simulated_fraction(t):
    return np.mean(arrival <= t)


for ratio in (1.8, 2.2, 2.7, 3.0, 3.3):
    # statistical error of the covered fraction is about 0.002
    assert abs(simulated_fraction(ratio * tau) - fraction(ratio * tau)) < 0.01
sim_slope_3 = measured_slope(simulated_fraction, t_mark, h=0.1)
sim_slope_2 = measured_slope(simulated_fraction, 2 * tau, h=0.1)
sim_slope_shifted = measured_slope(simulated_fraction, t_mark, origin=tau, h=0.1)
# statistical errors of these slopes are 0.02 or less at 3 tau, about 0.04 at 2 tau
assert abs(sim_slope_3 - 4.5) < 0.2
assert abs(sim_slope_2 - 6.0) < 0.45
assert abs(sim_slope_shifted - 3.0) < 0.15

# --- Straight line drawn through the curved plot from 5 % to 95 %
t_low = tau + (-np.log(0.95)) ** (1 / 3) / k
t_high = tau + (-np.log(0.05)) ** (1 / 3) / k
assert abs(fraction(t_low) - 0.05) < 1e-9 and abs(fraction(t_high) - 0.95) < 1e-9
fit_times = np.linspace(t_low, t_high, 50)
fit_slope = np.polyfit(np.log(fit_times), double_log(fraction(fit_times)), 1)[0]
assert fit_slope > 3.5

# --- Time at which the slope has come down to within 10 % of 3
t_near = 11 * tau
near_slope = 3 * t_near / (t_near - tau)
assert abs(near_slope - 3.3) < 1e-9
decades_left = (k * (t_near - tau)) ** 3 / np.log(10)


# --- Neglected effect: nucleation rate rising as 1 - exp(-t/tau)
def gradual_fraction(t):
    integral = quad(lambda s: -np.expm1(-s / tau) * (t - s) ** 2, 0, t,
                    epsabs=0, epsrel=1e-11)[0]
    return -np.expm1(-np.pi * nucleation_rate * speed**2 * integral)


lag = quad(lambda s: np.exp(-s / tau), 0, 40 * tau)[0]
assert abs(lag / tau - 1) < 1e-6
slope_gradual = measured_slope(gradual_fraction, t_mark)
gradual_formula = 3 * (5 - 2 * np.exp(-3)) / (4 + 2 * np.exp(-3))
assert abs(slope_gradual - gradual_formula) < 1e-3


# --- Neglected effect: spherical grains nucleated throughout the film depth
def thick_film_fraction(t, depths=80, ages=400):
    z = (np.arange(depths) + 0.5) * thickness / depths
    offset_squared = (z[:, None] - z[None, :]) ** 2
    age_step = (t - tau) / ages
    total = np.zeros((depths, depths))
    for age in (np.arange(ages) + 0.5) * age_step:
        total += np.maximum((speed * age) ** 2 - offset_squared, 0) * age_step
    covering = np.pi * nucleation_rate * total.mean(axis=1)
    return np.mean(-np.expm1(-covering))


slope_thick = measured_slope(thick_film_fraction, t_mark, h=0.01)
growth_time = t_mark - tau
c = thickness**2 / (2 * speed**2)
thick_estimate = t_mark * (3 * growth_time**2 - c) / (growth_time**3 - c * growth_time)
# the estimate leaves out the short time before a grain spans the film
assert abs(slope_thick - thick_estimate) < 0.02


# --- Neglected effect: nuclei are born with a finite radius
def finite_start_fraction(t):
    radius = start_radius + speed * (t - tau)
    covering = np.pi * nucleation_rate * (radius**3 - start_radius**3) / (3 * speed)
    return -np.expm1(-covering)


slope_start = measured_slope(finite_start_fraction, t_mark)

# --- Neglected effect: furnace warms by 1 K between tau and 3 tau
rate_gain_per_kelvin = activation_energy / (boltzmann_ev * anneal_temperature**2)
drift = rate_gain_per_kelvin * 1.0 / (t_mark - tau)


def drifting_fraction(t):
    effective_time = np.expm1(drift * (t - tau)) / drift
    return -np.expm1(-(k * effective_time) ** 3)


slope_drift = measured_slope(drifting_fraction, t_mark)

# --- Single cell and temperature of use
nuclei_in_cell = nucleation_rate * cell_width**2 * (t_mark - tau)
slowdown = np.exp(activation_energy / boltzmann_ev
                  * (1 / use_temperature - 1 / anneal_temperature))
tau_use_years = tau * slowdown / constants.year

print("INPUTS (round model parameters)")
print(f"incubation time tau = {tau:.0f} s")
print(f"growth speed v = {speed:.2f} nm/s")
print(f"nucleation rate I = {nucleation_rate:.1e} 1/(nm^2 s)")
print(f"film thickness = {thickness:.0f} nm")
print(f"anneal temperature = {anneal_temperature:.0f} K")
print(f"activation energy = {activation_energy:.1f} eV")
print("MAIN RESULT")
print(f"rate constant k = {k:.3e} 1/s")
print(f"grain radius limit v(t-tau) at 3 tau = {speed * growth_time:.0f} nm")
print(f"exponent (k(t-tau))^3 at 3 tau = {(k * growth_time) ** 3:.4f}")
for ratio in (1.5, 2.0, 3.0, 4.0):
    t = ratio * tau
    print(f"t = {t:.0f} s: X = {fraction(t):.4f}, "
          f"slope = {measured_slope(fraction, t):.3f}")
print(f"slope at 3 tau against ln(t-tau) = {slope_shifted:.3f}")
print(f"same with trial tau of {trial_tau:.0f} s = {slope_trial:.3f}")
print("SIMULATION OF RANDOM NUCLEI (chords over t +- 10 %)")
print(f"simulated X at 3 tau = {simulated_fraction(t_mark):.3f}")
print(f"simulated slope at 3 tau = {sim_slope_3:.2f}")
print(f"simulated slope at 2 tau = {sim_slope_2:.2f}")
print(f"simulated slope against ln(t-tau) = {sim_slope_shifted:.2f}")
print("STRAIGHT-LINE FIT AND LATE TIMES")
print(f"time at X = 0.05: {t_low:.1f} s")
print(f"time at X = 0.95: {t_high:.1f} s")
print(f"fitted slope, 50 equally spaced times = {fit_slope:.2f}")
print(f"slope at 11 tau = {near_slope:.2f}")
print(f"-log10(1-X) at 11 tau = {decades_left:.0f}")
print("NEGLECTED EFFECTS: slope at 3 tau")
print(f"gradual onset of nucleation, same lag: {slope_gradual:.3f}")
print(f"finite film thickness: {slope_thick:.3f}")
print(f"starting radius {start_radius:.0f} nm: {slope_start:.3f}")
print(f"furnace warming by 1 K from tau to 3 tau: {slope_drift:.3f}")
print(f"relative rate gain per kelvin = {rate_gain_per_kelvin:.3f} 1/K")
print("DEVICE LIMITS")
print(f"cell width = {cell_width:.0f} nm")
print(f"mean nuclei per cell area by 3 tau = {nuclei_in_cell:.2f}")
print(f"temperature of use = {use_temperature:.0f} K")
print(f"Arrhenius slowdown factor = {slowdown:.1e}")
print(f"incubation time at temperature of use = {tau_use_years:.1f} years")
print("PASS")
```

Running it gives:

```
INPUTS (round model parameters)
incubation time tau = 100 s
growth speed v = 0.50 nm/s
nucleation rate I = 5.0e-07 1/(nm^2 s)
film thickness = 20 nm
anneal temperature = 430 K
activation energy = 2.5 eV
MAIN RESULT
rate constant k = 5.077e-03 1/s
grain radius limit v(t-tau) at 3 tau = 100 nm
exponent (k(t-tau))^3 at 3 tau = 1.0472
t = 150 s: X = 0.0162, slope = 9.000
t = 200 s: X = 0.1227, slope = 6.000
t = 300 s: X = 0.6491, slope = 4.500
t = 400 s: X = 0.9708, slope = 4.000
slope at 3 tau against ln(t-tau) = 3.000
same with trial tau of 90 s = 3.150
SIMULATION OF RANDOM NUCLEI (chords over t +- 10 %)
simulated X at 3 tau = 0.648
simulated slope at 3 tau = 4.52
simulated slope at 2 tau = 6.08
simulated slope against ln(t-tau) = 3.00
STRAIGHT-LINE FIT AND LATE TIMES
time at X = 0.05: 173.2 s
time at X = 0.95: 383.9 s
fitted slope, 50 equally spaced times = 4.96
slope at 11 tau = 3.30
-log10(1-X) at 11 tau = 57
NEGLECTED EFFECTS: slope at 3 tau
gradual onset of nucleation, same lag: 3.586
finite film thickness: 4.554
starting radius 1 nm: 4.455
furnace warming by 1 K from tau to 3 tau: 4.862
relative rate gain per kelvin = 0.157 1/K
DEVICE LIMITS
cell width = 40 nm
mean nuclei per cell area by 3 tau = 0.16
temperature of use = 358 K
Arrhenius slowdown factor = 7.8e+05
incubation time at temperature of use = 2.5 years
PASS
```
